# Why Spin Hall Angle Times Spin Diffusion Length Barely Depends on Resistivity: a numerical check

```python
"""
Result under test: in a metal whose resistivity rho changes only through the
scattering time tau, the product (spin Hall angle theta) * (spin diffusion
length lam) does not depend on rho, if the spin Hall conductivity sigma_sh is
intrinsic and spin relaxes by the Elliott-Yafet mechanism:
    theta*lam = sigma_sh * 3 pi^2 hbar / (e^2 kF^2 sqrt(6 eps)).
kF: Fermi wave number, vF: Fermi velocity, l = vF*tau: mean free path,
eps = tau/tau_flip: spin flips per momentum relaxation time,
sigma_sh in units (hbar/2e) S/m, so that theta = sigma_sh*rho.
Tests on model bands use units hbar = e = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import expit

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
ID2 = np.eye(2)


def sphere_nodes(n_polar, n_azimuth):
    """Directions on the unit sphere and weights that sum to one."""
    c, w = np.polynomial.legendre.leggauss(n_polar)
    phi = 2*np.pi*(np.arange(n_azimuth) + 0.5)/n_azimuth
    cc, pp = np.meshgrid(c, phi, indexing="ij")
    s = np.sqrt(1 - cc**2)
    dirs = np.stack([s*np.cos(pp), s*np.sin(pp), cc], axis=-1).reshape(-1, 3)
    return dirs, np.repeat(w/2, n_azimuth)/n_azimuth


# ---- charge current of a film fed with spin current at one face ----
def film_conversion_length(theta, lam, d, n=2000):
    """Integrate theta*js(z), js from finite differences of js'' = js/lam^2."""
    h = d/n
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = 1
    bands[1] = -2 - (h/lam)**2
    bands[2, :-1] = 1
    rhs = np.zeros(n - 1)
    rhs[0] = -1.0
    js = np.concatenate([[1.0], solve_banded((1, 1), bands, rhs), [0.0]])
    return theta*h*(js.sum() - 0.5*(js[0] + js[-1]))


for d_test in (0.5, 2.0, 12.0):
    numeric = film_conversion_length(0.1, 1.3, d_test)
    assert abs(numeric/(0.1*1.3*np.tanh(d_test/2.6)) - 1) < 1e-4

# ---- rho*l depends on kF only, tested on a nonparabolic band ----
for mass in (0.3, 2.0):
    kf, kT, tau0 = 1.5, 0.002, 7.0
    ef = np.hypot(kf, mass)

    def drude_integrand(e):
        k = np.sqrt(e*e - mass**2)
        f = expit((ef - e)/kT)
        velocity = k/e
        return k*e*velocity**2/3*f*(1 - f)/kT/np.pi**2   # k^2 dk = k e de
    sigma = tau0*quad(drude_integrand, ef - 30*kT, ef + 30*kT,
                      points=[ef], epsabs=1e-10)[0]
    mfp = kf/ef*tau0
    assert abs(mfp/sigma/(3*np.pi**2/kf**2) - 1) < 1e-3


# ---- intrinsic spin Hall conductivity from the density matrix ----
def dirac_pair_response(gamma, m=0.5, ef=1.0, kT=0.01):
    """sigma_xx, charge Hall and spin Hall response of a time-reversed pair of
    massive 2D Dirac bands; gamma = hbar/tau."""
    x, w = np.polynomial.legendre.leggauss(60)
    lo, hi = ef - 20*kT, ef + 20*kT
    energies, weights = [], []
    for a, b in ((m, lo), (lo, hi)):
        energies.append((a + b)/2 + (b - a)/2*x)
        weights.append((b - a)/2*w)
    u = (1 + x)/(2*hi)                       # tail to infinity, u = 1/E
    energies.append(1/u)
    weights.append(w/(2*hi)/u**2)
    e, de = np.concatenate(energies), np.concatenate(weights)
    n_phi = 8
    phi = 2*np.pi*np.arange(n_phi)/n_phi
    k = np.sqrt(e**2 - m**2)
    kx = np.outer(k, np.cos(phi)).ravel()
    ky = np.outer(k, np.sin(phi)).ravel()
    weight = np.repeat(e*de, n_phi)*(2*np.pi/n_phi)/(2*np.pi)**2

    results = []
    for sign in (1, -1):                     # sign=-1: time-reversed partner
        vx, vy = sign*PAULI[0], PAULI[1]

        def ham(px, py):
            return (px[:, None, None]*vx + py[:, None, None]*vy + m*PAULI[2])

        def equilibrium(px, py):
            val, vec = np.linalg.eigh(ham(px, py))
            occ = expit((ef - val)/kT)
            return np.einsum("kan,kn,kbn->kab", vec, occ, vec.conj())

        # exact k_x derivative of the matrix function f(H): in the eigenbasis
        # each element of dH/dk_x is multiplied by a divided difference of f
        h = ham(kx, ky)
        val, vec = np.linalg.eigh(h)
        occ = expit((ef - val)/kT)
        slope = np.zeros((len(kx), 2, 2))
        slope[:, 0, 0] = -occ[:, 0]*expit((val[:, 0] - ef)/kT)/kT
        slope[:, 1, 1] = -occ[:, 1]*expit((val[:, 1] - ef)/kT)/kT
        slope[:, 0, 1] = (occ[:, 1] - occ[:, 0])/(val[:, 1] - val[:, 0])
        slope[:, 1, 0] = slope[:, 0, 1]
        vec_dag = vec.conj().transpose(0, 2, 1)
        drive = vec @ (slope*(vec_dag @ vx @ vec)) @ vec_dag
        dk = 1e-4
        difference = (equilibrium(kx + dk, ky)
                      - equilibrium(kx - dk, ky))/(2*dk)
        assert np.max(abs(drive - difference)) < 2e-3   # largest element ~ 15

        op = 1j*(np.einsum("kac,bd->kabcd", h, ID2)
                 - np.einsum("ac,kdb->kabcd", ID2, h))
        op = op.reshape(-1, 4, 4) + gamma*np.eye(4)
        rho1 = np.linalg.solve(op, drive.reshape(-1, 4, 1)).reshape(-1, 2, 2)
        jx = -np.einsum("k,ab,kba->", weight, vx, rho1).real
        jy = -np.einsum("k,ab,kba->", weight, vy, rho1).real
        results.append((jx, jy))
    (xx1, yx1), (xx2, yx2) = results
    return xx1 + xx2, yx1 + yx2, yx1 - yx2


def broadening_factor(x):
    """Factor multiplying the clean sigma_sh of the Dirac pair if its whole
    density-matrix response relaxes at the rate 1/tau;
    x = (hbar/tau)/(smallest interband energy)."""
    return np.arctan(x)/x


dirac = {g: dirac_pair_response(g) for g in (0.02, 0.04, 1.6)}
for g, (sxx, hall, spin_hall) in dirac.items():
    clean_value = 0.5/1.0/(2*np.pi)          # (m/EF)/(2 pi), e^2/hbar units
    assert abs(hall) < 1e-6
    assert abs(spin_hall/(clean_value*broadening_factor(g/2)) - 1) < 2e-3
assert abs(dirac[0.02][0]/dirac[0.04][0] - 2) < 0.01
assert abs(dirac[0.02][0]/(2*0.75/(4*np.pi*0.02)) - 1) < 5e-3
assert abs(dirac[0.02][2]/dirac[0.04][2] - 1) < 1e-3


# ---- Elliott-Yafet flip ratio from diagonalized four-band states ----
def flip_ratio(k, m, screening=None):
    """tau_transport/tau_flip for a spin-independent scattering potential."""
    dirs, w = sphere_nodes(10, 16)
    alpha = np.array([np.kron(PAULI[0], s) for s in PAULI])
    h = k*np.einsum("pi,iab->pab", dirs, alpha) + m*np.kron(PAULI[2], ID2)
    vec = np.linalg.eigh(h)[1][:, :, 2:]     # the degenerate upper band
    projector = np.einsum("pan,pbn->pab", vec, vec.conj())
    states = projector[:, :, :2]             # projected bare up and down spin
    states = states/np.linalg.norm(states, axis=1, keepdims=True)
    prob = abs(np.einsum("pas,qat->pqst", states.conj(), states))**2
    cosine = dirs @ dirs.T
    pair = np.outer(w, w)
    if screening is not None:                # screened Coulomb shape
        pair = pair/(2*k*k*(1 - cosine) + screening**2)**2
    flip = np.sum(pair*(prob[..., 0, 1] + prob[..., 1, 0]))/2
    transport = np.sum(pair*(1 - cosine)*prob.sum(axis=(2, 3)))/2
    return flip/transport


k_ey, m_ey = 2.0, 1.0
eta = k_ey/(np.hypot(k_ey, m_ey) + m_ey)
ey_short = flip_ratio(k_ey, m_ey)
ey_screened = flip_ratio(k_ey, m_ey, screening=k_ey)
ey_formula = 4/9*eta**4/(1 + eta**4 - 2*eta**2/3)
assert abs(ey_short/ey_formula - 1) < 1e-8
assert abs(ey_screened/ey_short - 1) > 0.01  # scatterer shape matters


# ---- spin decay length from the Boltzmann equation ----
def transport_decay_length(mfp, eps, n=64):
    """Slowest spatial decay of the spin distribution, isotropic scattering."""
    mu, w = np.polynomial.legendre.leggauss(n)
    collision = np.eye(n) - (1 - 2*eps)*np.outer(np.ones(n), w/2)
    rates = np.linalg.eigvals(collision/mu[:, None]).real
    return mfp/rates[rates > 0].min()


for eps_test in (0.0025, 0.005):
    ratio = transport_decay_length(1.0, eps_test)*np.sqrt(6*eps_test)
    assert abs(ratio - 1 - 0.8*eps_test) < 2e-4


# ---- the two rival mechanisms ----
def skew_hall_angle(tau, a, n=32):
    """Transverse/longitudinal current, scattering weight 1 + a sin(turn)."""
    phi = 2*np.pi*np.arange(n)/n
    turn = phi[:, None] - phi[None, :]
    collision = (np.eye(n) - (1 + a*np.sin(turn))/n)/tau
    g = np.linalg.lstsq(collision, np.cos(phi), rcond=1e-10)[0]
    return (g @ np.sin(phi))/(g @ np.cos(phi))


for tau_test in (1.0, 5.0):
    assert abs(skew_hall_angle(tau_test, 0.01) - 0.005) < 1e-8


def precession_spin_rate(tau, omega):
    """Slowest spin decay rate, precession vector omega*(k direction)."""
    dirs, w = sphere_nodes(6, 8)
    n = len(w)
    gen = np.kron((np.outer(np.ones(n), w) - np.eye(n))/tau, np.eye(3))
    for i, (x, y, z) in enumerate(dirs*omega):
        gen[3*i:3*i+3, 3*i:3*i+3] += [[0, -z, y], [z, 0, -x], [-y, x, 0]]
    return -np.linalg.eigvals(gen).real.max()


dp_lengths = []
for tau_test in (1.0, 3.0):
    rate = precession_spin_rate(tau_test, 0.01)
    assert abs(rate/(2/3*0.01**2*tau_test) - 1) < 5e-3
    dp_lengths.append(np.sqrt(tau_test/3/rate))      # sqrt(D tau_s), v = 1
assert abs(dp_lengths[1]/dp_lengths[0] - 1) < 5e-3

# ---- worked example: round parameters, heavy 5d-metal film ----
e_ch, hbar = const.e, const.hbar
kF, vF, eps = 14e9, 5e5, 0.10
sigma_sh = 3000*100.0                       # S/m
gap_eV, theta_skew, eps_other = 0.5, 0.005, 0.07
thickness, temperature = 5e-9, 300.0
rho_list = np.array([10.0, 20.0, 40.0, 80.0])       # micro-ohm cm
rho = rho_list*1e-8
rho_l = 3*np.pi**2*hbar/(e_ch**2*kF**2)
mfp = rho_l/rho
tau = mfp/vF
lam = mfp/np.sqrt(6*eps)
theta = sigma_sh*rho
product = theta*lam
closed_form = sigma_sh*rho_l/np.sqrt(6*eps)
lam_transport = np.array([transport_decay_length(x, eps) for x in mfp])
product_transport = theta*lam_transport
assert abs(product_transport[0]/closed_form - 1) < 0.12   # finite eps = 0.1
width_eV = hbar/tau/e_ch
broad = broadening_factor(width_eV/gap_eV)
product_corrected = product_transport*broad
film = np.array([film_conversion_length(t, x, thickness)
                 for t, x in zip(theta, lam)])
# first 10 micro-ohm cm from one scatterer, the rest from another
eps_mix = (rho_list[0]*eps + (rho_list - rho_list[0])*eps_other)/rho_list
mix_ratio = np.array([transport_decay_length(x, q)
                      for x, q in zip(mfp, eps_mix)])/lam_transport
assert np.all(abs(mix_ratio/np.sqrt(eps/eps_mix) - 1) < 0.03)
fermi_eV = hbar*kF*vF/2/e_ch                # parabolic band estimate

print("MODEL TESTS")
print("Dirac pair, hbar/tau = 0.02 and 0.04 (units of E_F):")
print(f"  sigma_xx ratio           {dirac[0.02][0]/dirac[0.04][0]:.3f}")
print(f"  spin Hall ratio          {dirac[0.02][2]/dirac[0.04][2]:.4f}")
print(f"  spin Hall, 1.6 over 0.02 {dirac[1.6][2]/dirac[0.02][2]:.3f}")
print(f"Four-band model, k/m = {k_ey/m_ey:.1f}, eta = {eta:.3f}:")
print(f"  eps, short-range scatterer {ey_short:.4f}")
print(f"  eps, screened, range 1/k   {ey_screened:.4f}")
print(f"Dyakonov-Perel: lambda ratio for 3x tau "
      f"{dp_lengths[1]/dp_lengths[0]:.4f}")
print("EXAMPLE INPUTS")
print(f"k_F = {kF*1e-9:.1f} 1/nm, v_F = {vF:.1e} m/s, eps = {eps:.2f}")
print(f"sigma_SH = {sigma_sh/100:.0f} (hbar/2e) S/cm")
print(f"interband gap = {gap_eV:.2f} eV, skew angle = {theta_skew:.3f}")
print(f"second scatterer eps = {eps_other:.2f}")
print(f"film = {thickness*1e9:.1f} nm, T = {temperature:.0f} K")
print("EXAMPLE RESULTS")
print(f"rho*l      = {rho_l*1e15:.3f} fOhm m^2")
print(f"rho*lambda = {rho_l/np.sqrt(6*eps)*1e15:.3f} fOhm m^2 (diffusive)")
print(f"theta*lambda, closed form = {closed_form*1e9:.4f} nm")
print("rho(uOhm cm)  l(nm)  lambda(nm)  theta   theta*lambda(nm)")
for i, r in enumerate(rho_list):
    print(f"{r:8.0f}    {mfp[i]*1e9:6.3f}  {lam[i]*1e9:8.3f}   "
          f"{theta[i]:6.3f}  {product[i]*1e9:10.4f}")
print("NEGLECTED EFFECTS")
print(f"lambda Boltzmann/diffusive = {lam_transport[0]/lam[0]:.4f}")
print("rho(uOhm cm) tau(fs) hbar/tau(eV) sigma_SH factor k_F*l")
for i, r in enumerate(rho_list):
    print(f"{r:8.0f}   {tau[i]*1e15:7.2f}  {width_eV[i]:9.3f}  "
          f"{broad[i]:9.3f}  {kF*mfp[i]:10.1f}")
print("rho(uOhm cm) product(nm), Boltzmann lambda, sigma_SH factor, fixed eps")
for i, r in enumerate(rho_list):
    print(f"{r:8.0f}   {product_corrected[i]*1e9:8.4f}")
print("rho(uOhm cm) skew/intrinsic  mixed-eps factor  film product(nm)")
for i, r in enumerate(rho_list):
    print(f"{r:8.0f}   {theta_skew/theta[i]:9.3f}  {mix_ratio[i]:12.3f}  "
          f"{film[i]*1e9:14.4f}")
print(f"kT/E_F = {const.k*temperature/e_ch/fermi_eV:.4f}, "
      f"E_F = {fermi_eV:.2f} eV (parabolic estimate)")
print("all assertions hold")
```

Running it gives:

```
MODEL TESTS
Dirac pair, hbar/tau = 0.02 and 0.04 (units of E_F):
  sigma_xx ratio           1.999
  spin Hall ratio          1.0001
  spin Hall, 1.6 over 0.02 0.843
Four-band model, k/m = 2.0, eta = 0.618:
  eps, short-range scatterer 0.0728
  eps, screened, range 1/k   0.0855
Dyakonov-Perel: lambda ratio for 3x tau 0.9999
EXAMPLE INPUTS
k_F = 14.0 1/nm, v_F = 5.0e+05 m/s, eps = 0.10
sigma_SH = 3000 (hbar/2e) S/cm
interband gap = 0.50 eV, skew angle = 0.005
second scatterer eps = 0.07
film = 5.0 nm, T = 300 K
EXAMPLE RESULTS
rho*l      = 0.621 fOhm m^2
rho*lambda = 0.801 fOhm m^2 (diffusive)
theta*lambda, closed form = 0.2404 nm
rho(uOhm cm)  l(nm)  lambda(nm)  theta   theta*lambda(nm)
      10     6.206     8.012    0.030      0.2404
      20     3.103     4.006    0.060      0.2404
      40     1.552     2.003    0.120      0.2404
      80     0.776     1.002    0.240      0.2404
NEGLECTED EFFECTS
lambda Boltzmann/diffusive = 1.0903
rho(uOhm cm) tau(fs) hbar/tau(eV) sigma_SH factor k_F*l
      10     12.41      0.053      0.996        86.9
      20      6.21      0.106      0.985        43.4
      40      3.10      0.212      0.946        21.7
      80      1.55      0.424      0.829        10.9
rho(uOhm cm) product(nm), Boltzmann lambda, sigma_SH factor, fixed eps
      10     0.2611
      20     0.2583
      40     0.2479
      80     0.2173
rho(uOhm cm) skew/intrinsic  mixed-eps factor  film product(nm)
      10       0.167         1.000          0.0727
      20       0.083         1.070          0.1331
      40       0.042         1.113          0.2038
      80       0.021         1.137          0.2371
kT/E_F = 0.0112, E_F = 2.30 eV (parabolic estimate)
all assertions hold
```
